# Two-dimensional Wannier excitons on a momentum grid with singularity subtraction: a program that tests the result

```python
"""Result under test: the 2D Wannier exciton on a momentum grid, with the
Coulomb singularity subtracted, reproduces for nu = n + 1/2
    E_n = -1/(2 nu^2),   |psi_n(0)|^2 = 1/(pi nu^3).
Effective units: length a* = eps/mu bohr, energy H* = mu/eps^2 hartree.
k, q: wave numbers; mu: reduced mass / electron mass; eps: dielectric constant;
b: decay constant of the subtraction function; N: number of grid points.
A finite well of width L has both charges in sin^2 densities across the well.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import ellipkm1, zeta

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10


def kernel(k, q):
    """Angular average of the planar Coulomb interaction."""
    return 2 / pi * ellipkm1(((k - q) / (k + q))**2) / (k + q)


def momentum_grid(N):
    x, w = np.polynomial.legendre.leggauss(N)
    return (1 + x) / (1 - x), 2 * w / (1 - x)**2


def hamiltonian(N, b=1.0, subtract=True):
    k, w = momentum_grid(N)
    ki, kj = k[:, None], k[None, :]
    ratio = ((ki - kj) / (ki + kj))**2
    np.fill_diagonal(ratio, 1.0)
    U = 2 / pi * ellipkm1(ratio) / (ki + kj)
    np.fill_diagonal(U, 0.0)
    diagonal = k**2 / 2
    if subtract:
        g = ((b**2 + ki**2) / (b**2 + kj**2))**1.5
        diagonal = diagonal + (U * g) @ (k * w) - (b**2 + k**2) / b
    root = np.sqrt(k * w)
    return np.diag(diagonal) - root[:, None] * U * root[None, :], k, root


def solve(H, root):
    energy, vectors = eigh(H)
    return energy, (root @ vectors)**2 / (2 * pi), vectors


def form_factor(x):
    """Mean of exp(-x |z-z'|/L) over two sin^2 densities, x > 0."""
    c = x**2 + 4 * pi**2
    return (3 * x + 8 * pi**2 / x
            + 32 * pi**4 * np.expm1(-x) / (x**2 * c)) / c


def width_correction(k, root, L, angles=96):
    """Repulsive matrix that turns the planar into the finite-well interaction."""
    C = np.zeros((len(k), len(k)))
    for theta in (np.arange(angles) + 0.5) * pi / angles:
        Q2 = ((k[:, None] - k[None, :])**2
              + 4 * k[:, None] * k[None, :] * np.sin(theta / 2)**2)
        x = np.maximum(np.sqrt(Q2) * L, 1e-3)
        C += L * (1 - form_factor(x)) / x / angles
    return root[:, None] * C * root[None, :]


def real_space_ground(L, size=7, beta=1.3):
    """Ground energy in the basis r^j exp(-beta r); L in units of a*."""
    x, w = np.polynomial.legendre.leggauss(200)
    t, wt = (x + 1) / 2, w / 2
    r, dr = 40 * t**2, 80 * t * wt
    s, ds = t**2, 2 * t * wt
    pair = 2 * ((1 - s) * (1 + np.cos(2 * pi * s) / 2)
                + 3 * np.sin(2 * pi * s) / (4 * pi))
    V = -(1 / np.sqrt(r[:, None]**2 + (L * s[None, :])**2)) @ (pair * ds)
    j = np.arange(size)
    f = r[:, None]**j * np.exp(-beta * r[:, None])
    df = (j / r[:, None] - beta) * f
    norm = np.sqrt((r * dr) @ f**2)
    f, df = f / norm, df / norm
    measure = (r * dr)[:, None]
    S = f.T @ (measure * f)
    H = df.T @ (measure * df) / 2 + f.T @ (measure * V[:, None] * f)
    return eigh(H, S, eigvals_only=True)[0]


def binding_eV(mu, eps, width):
    """Finite-well binding energy; width in angstrom."""
    return -real_space_ground(width * mu / (eps * BOHR)) * HARTREE * mu / eps**2


# Exact series: differential equation and norm, checked symbolically.
r = sp.symbols("r", positive=True)
for n in range(4):
    nu = sp.Rational(2 * n + 1, 2)
    psi = sp.exp(-r / nu) * sp.expand(sp.laguerre(n, 2 * r / nu))
    residual = (-(sp.diff(psi, r, 2) + sp.diff(psi, r) / r) / 2
                - psi / r + psi / (2 * nu**2))
    assert sp.simplify(residual * sp.exp(r / nu)) == 0
    density = sp.expand(r * sp.expand(sp.laguerre(n, 2 * r / nu))**2)
    norm = 2 * sp.pi * sum(
        coefficient * sp.factorial(power[0]) * (nu / 2)**(power[0] + 1)
        for power, coefficient in sp.Poly(density, r).terms())
    assert sp.simplify(norm - sp.pi * nu**3) == 0
    assert psi.subs(r, 0) == 1

# Kernel from its angular definition; subtraction integral by quadrature.
k0, q0 = 0.7, 1.9
angular = quad(lambda a: 1 / np.sqrt(k0**2 + q0**2 - 2*k0*q0*np.cos(a)),
               0, pi)[0] / pi
assert abs(angular - kernel(k0, q0)) < 1e-10
for k0, b0 in ((0.4, 1.0), (1.7, 1.0), (0.9, 2.3)):
    def integrand(q):
        return q * kernel(k0, q) * b0 / (b0**2 + q**2)**1.5
    total = sum(quad(integrand, lo, hi, limit=200)[0]
                for lo, hi in ((0, k0), (k0, 2 * k0), (2 * k0, np.inf)))
    assert abs(total - 1 / np.sqrt(b0**2 + k0**2)) < 1e-7

# Main calculation against the exact series.
N = 200
H, k, root = hamiltonian(N)
energy, strength, vectors = solve(H, root)
nu = np.arange(40) + 0.5
exact_energy, exact_strength = -1 / (2 * nu**2), 1 / (pi * nu**3)
energy_error = energy[:40] / exact_energy - 1
strength_error = strength[:40] / exact_strength - 1
assert np.max(np.abs(energy_error[:4])) < 1e-4
assert np.max(np.abs(strength_error[:4])) < 1e-3
bad = np.flatnonzero((np.abs(energy_error) > 1e-3)
                     | (np.abs(strength_error) > 1e-2))
assert len(bad) > 0
resolved = bad[0]

# Error law for the ground state with b = 1, and the unsubtracted grid.
def error_density(q):
    phi_squared = 64 / (q**2 + 4)**3
    log_slope = 9 * q / ((q**2 + 1) * (q**2 + 4))
    return q * phi_squared * log_slope**2 * (np.sqrt(q) * (q + 1))**3


error_integral = quad(error_density, 0, np.inf)[0]
sizes = (30, 60, 120)
grid_errors, law_errors, naive_errors = [], [], []
for M in sizes:
    grid_errors.append(eigh(hamiltonian(M)[0], eigvals_only=True)[0] + 2)
    law_errors.append(-zeta(3) / (4 * pi**3) * error_integral
                      * (pi / (M + 0.5))**3)
    naive_errors.append(
        eigh(hamiltonian(M, subtract=False)[0], eigvals_only=True)[0] + 2)
for i in (1, 2):
    assert abs(grid_errors[i] / law_errors[i] - 1) < 0.10
order = np.log(grid_errors[1] / grid_errors[2]) / np.log(120.5 / 60.5)
assert 2.7 < order < 3.3
assert abs(naive_errors[2]) > 1000 * abs(grid_errors[2])

# A subtraction function equal to the ground state gives a vacuous test.
trap = eigh(hamiltonian(12, b=2.0)[0], eigvals_only=True)
trap_error = trap[:2] / exact_energy[:2] - 1
assert abs(trap_error[0]) < 1e-9 and abs(trap_error[1]) > 1e-4

# Illustrative parameters. With electron mass 0.067, mu = 0.06 implies a hole
# mass near 0.57; the in-plane heavy-hole mass in a GaAs well gives mu of about
# 0.04 to 0.05 and a binding energy near 0.009 eV at this width.
mu, eps, width = 0.06, 13.0, 80.0
a_star, H_star = eps / mu * BOHR, mu / eps**2 * HARTREE
L = width / a_star

# Form factor from its double integral, then finite width by two methods.
z = (np.arange(500) + 0.5) / 500
rho = 2 * np.sin(pi * z)**2 / 500
for x in (0.3, 2.0, 8.0):
    direct = rho @ np.exp(-x * np.abs(z[:, None] - z[None, :])) @ rho
    assert abs(direct - form_factor(x)) < 1e-4
assert abs(real_space_ground(0.0) + 2) < 1e-4
wide_energy, wide_strength, wide_vectors = solve(
    H + width_correction(k, root, L), root)
basis_energy = real_space_ground(L)
assert abs(wide_energy[0] / basis_energy - 1) < 1e-3
assert abs(real_space_ground(L, size=6) / basis_energy - 1) < 1e-3

# Rough scales for further effects. The ratio of kinetic energy to gap bears only
# on conduction-band nonparabolicity. That of the holes is set by heavy-light hole
# mixing, which can change the binding energy by 3 to 5%.
binding = -wide_energy[0] * H_star
electron_mass, hole_mass, barrier, gap = 0.067, 0.35, 0.25, 1.5
inverse_mass_energy = HARTREE * BOHR**2 / 2
penetration = np.sqrt(inverse_mass_energy / (electron_mass * barrier))
effective_width = width + 2 * penetration
hole_spacing = 3 * inverse_mass_energy * pi**2 / (hole_mass * width**2)
kinetic = np.sum(wide_vectors[:, 0]**2 * k**2 / 2) * H_star
eps_fast, mu_light, temperature = 11.0, 0.05, 300.0
thermal = const.k * temperature / const.e

print(f"reduced mass {mu:.3f} electron masses; dielectric constant {eps:.1f}")
print(f"well width {width:.1f} angstrom = {L:.4f} a*")
print(f"effective length a* {a_star:.2f} angstrom")
print(f"effective energy H* {H_star:.6f} eV")
print(f"grid points {N}; subtraction constant b = 1 (1/a*)")
print(f"largest grid wave number {k[-1]/a_star:.1f} 1/angstrom")
for n in range(4):
    print(f"n={n} energy: grid {energy[n]*H_star:.8f} eV, "
          f"exact {exact_energy[n]*H_star:.8f} eV, "
          f"relative error {energy_error[n]:.2e}")
for n in range(4):
    print(f"n={n} |psi(0)|^2: grid {strength[n]/a_star**2:.6e}, "
          f"exact {exact_strength[n]/a_star**2:.6e} 1/angstrom^2, "
          f"relative error {strength_error[n]:.2e}")
for n in range(1, 4):
    print(f"strength ratio n={n} to n=0: grid {strength[n]/strength[0]:.7f}, "
          f"exact {exact_strength[n]/exact_strength[0]:.7f}")
print(f"consecutive levels good to 0.1% energy and 1% strength: {resolved}")
print(f"error-law integral {error_integral:.5f} (effective units)")
for M, actual, law, naive in zip(sizes, grid_errors, law_errors, naive_errors):
    print(f"N={M} ground error: subtracted {actual*H_star:.3e} eV, "
          f"law {law*H_star:.3e} eV, unsubtracted {naive*H_star:.3e} eV")
print(f"observed order from N=60 to N=120: {order:.3f}")
print(f"b=2, N=12 relative errors: n=0 {trap_error[0]:.1e}, "
      f"n=1 {trap_error[1]:.2e}")
print(f"finite-well binding: momentum grid {binding:.6f} eV, "
      f"real-space basis {-basis_energy*H_star:.6f} eV")
print(f"finite-well / planar binding {wide_energy[0]/energy[0]:.4f}")
print(f"finite-well / planar n=0 strength {wide_strength[0]/strength[0]:.4f}")
print(f"rough barrier {barrier:.2f} eV, electron mass {electron_mass:.3f}: "
      f"penetration {penetration:.2f} angstrom per side")
print(f"binding at effective width {effective_width:.1f} angstrom: "
      f"{binding_eV(mu, eps, effective_width):.6f} eV")
print(f"binding with fast dielectric constant {eps_fast:.1f}: "
      f"{binding_eV(mu, eps_fast, width):.6f} eV")
print(f"binding with lighter reduced mass {mu_light:.3f}: "
      f"{binding_eV(mu_light, eps, width):.6f} eV")
print(f"hard-wall heavy-hole subband spacing (rough mass {hole_mass:.2f}) {hole_spacing:.5f} eV; "
      f"binding/spacing {binding/hole_spacing:.3f}")
print(f"relative kinetic energy {kinetic:.6f} eV; "
      f"divided by rough gap {gap:.1f} eV: {kinetic/gap:.5f}")
print(f"thermal energy at {temperature:.0f} K {thermal:.6f} eV; "
      f"thermal/binding {thermal/binding:.3f}")
print("verified")
```

Printed output:

```
reduced mass 0.060 electron masses; dielectric constant 13.0
well width 80.0 angstrom = 0.6977 a*
effective length a* 114.66 angstrom
effective energy H* 0.009661 eV
grid points 200; subtraction constant b = 1 (1/a*)
largest grid wave number 242.5 1/angstrom
n=0 energy: grid -0.01932170 eV, exact -0.01932169 eV, relative error 1.64e-07
n=1 energy: grid -0.00214686 eV, exact -0.00214685 eV, relative error 1.56e-06
n=2 energy: grid -0.00077287 eV, exact -0.00077287 eV, relative error 8.08e-06
n=3 energy: grid -0.00039433 eV, exact -0.00039432 eV, relative error 2.73e-05
n=0 |psi(0)|^2: grid 1.937108e-04, exact 1.937107e-04 1/angstrom^2, relative error 5.03e-07
n=1 |psi(0)|^2: grid 7.174471e-06, exact 7.174471e-06 1/angstrom^2, relative error -4.37e-08
n=2 |psi(0)|^2: grid 1.549677e-06, exact 1.549686e-06 1/angstrom^2, relative error -5.70e-06
n=3 |psi(0)|^2: grid 5.647411e-07, exact 5.647543e-07 1/angstrom^2, relative error -2.33e-05
strength ratio n=1 to n=0: grid 0.0370370, exact 0.0370370
strength ratio n=2 to n=0: grid 0.0080000, exact 0.0080000
strength ratio n=3 to n=0: grid 0.0029154, exact 0.0029155
consecutive levels good to 0.1% energy and 1% strength: 9
error-law integral 8.80727 (effective units)
N=30 ground error: subtracted -9.050e-07 eV, law -9.012e-07 eV, unsubtracted 5.387e-03 eV
N=60 ground error: subtracted -1.156e-07 eV, law -1.155e-07 eV, unsubtracted 3.209e-03 eV
N=120 ground error: subtracted -1.456e-08 eV, law -1.461e-08 eV, unsubtracted 1.845e-03 eV
observed order from N=60 to N=120: 3.007
b=2, N=12 relative errors: n=0 5.0e-14, n=1 7.42e-03
finite-well binding: momentum grid 0.011497 eV, real-space basis 0.011491 eV
finite-well / planar binding 0.5950
finite-well / planar n=0 strength 0.3218
rough barrier 0.25 eV, electron mass 0.067: penetration 15.08 angstrom per side
binding at effective width 110.2 angstrom: 0.010316 eV
binding with fast dielectric constant 11.0: 0.015196 eV
binding with lighter reduced mass 0.050: 0.010122 eV
hard-wall heavy-hole subband spacing (rough mass 0.35) 0.05036 eV; binding/spacing 0.228
relative kinetic energy 0.007853 eV; divided by rough gap 1.5 eV: 0.00524
thermal energy at 300 K 0.025852 eV; thermal/binding 2.249
verified
```
